# Covalent coupling of sp3 and sp2 hybrids from Harrison's parameters: a program that tests the result

```python
"""Covalent coupling of two facing s-p hybrids on like atoms.

Result under test, in Hartree atomic units:
    V2 = k / d**2,
    k = (ss - 2*sqrt(lam)*sp - lam*pp) / (1 + lam)
d   : bond length in bohr
lam : p-to-s weight ratio of the hybrid (3 for sp3, 2 for sp2)
ss, sp, pp : dimensionless sigma coefficients of the universal
             two-centre elements V = eta / d**2; both p orbitals are
             referred to the axis from atom 1 to atom 2.
Overlap between atoms is neglected in the bond model.
"""
from itertools import product

import numpy as np
from pyscf import gto
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
OLDER = (-1.40, 1.84, 3.24)
NEWER = (-1.32, 1.42, 2.22)


def hybrid_coefficient(sigma, lam):
    ss, sp, pp = sigma
    return (ss - 2*np.sqrt(lam)*sp - lam*pp) / (1 + lam)


def hybrid_vector(direction, lam):
    """Components on s, px, py, pz of a hybrid along a unit vector."""
    return np.r_[1.0, np.sqrt(lam)*np.asarray(direction)] / np.sqrt(1 + lam)


def two_centre_block(direction, sigma, pi):
    """Angular rules for <orbital on atom 1|H|orbital on atom 2>."""
    ss, sp, pp = sigma
    u = np.asarray(direction)
    block = np.empty((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp*u
    block[1:, 0] = -sp*u
    block[1:, 1:] = pp*np.outer(u, u) + pi*(np.eye(3) - np.outer(u, u))
    return block


def integral_block(direction, distance):
    """Valence block of kinetic energy plus attraction to two bare nuclei.

    Carbon minimal-basis shells serve only to test the angular rules and
    the hybrid formula. These orbitals overlap, so the signs of their
    integrals do not establish the signs in the overlap-free model.
    """
    end = (distance*np.asarray(direction)).tolist()
    mol = gto.M(atom=[["C", [0.0, 0.0, 0.0]], ["C", end]],
                basis="sto-3g", unit="Bohr", verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return h[1:5, 6:10]


tetrahedral = np.array([[1, 1, 1], [1, -1, -1],
                        [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
trigonal = np.array([[1, 0, 0], [-0.5, np.sqrt(3)/2, 0],
                     [-0.5, -np.sqrt(3)/2, 0]])
hybrid_sets = {"sp3": (3, tetrahedral), "sp2": (2, trigonal)}

# Hybrids on one atom are orthonormal for the stated bond angles.
for lam, directions in hybrid_sets.values():
    vectors = np.array([hybrid_vector(u, lam) for u in directions])
    assert np.allclose(vectors @ vectors.T, np.eye(len(vectors)), atol=1e-12)
    assert abs(directions[0] @ directions[1] + 1/lam) < 1e-12

# Real integrals along z supply parameters; tilted bonds test the formula.
d = 4.0
z_block = integral_block([0, 0, 1], d)
test_sigma = (z_block[0, 0], z_block[0, 3], z_block[3, 3])
test_pi = z_block[1, 1]
assert test_sigma[0] < 0 < test_sigma[1]
assert test_sigma[2] > 0 > test_pi
assert abs(z_block[3, 0] + z_block[0, 3]) < 1e-9
integral_results = {}
for name, (lam, directions) in hybrid_sets.items():
    for u in directions:
        tilted = integral_block(u, d)
        assert np.allclose(tilted, two_centre_block(u, test_sigma, test_pi),
                           atol=1e-8)
        direct = hybrid_vector(u, lam) @ tilted @ hybrid_vector(-u, lam)
        formula = hybrid_coefficient(test_sigma, lam)
        assert abs(direct - formula) < 1e-8
    integral_results[name] = (direct, formula)

# Tabulated coefficients in Cartesian orbitals, for different pi values.
for sigma in (OLDER, NEWER):
    for lam, directions in hybrid_sets.values():
        for u, pi in product(directions, (-0.7, 5.0)):
            direct = (hybrid_vector(u, lam) @ two_centre_block(u, sigma, pi)
                      @ hybrid_vector(-u, lam))
            assert abs(direct - hybrid_coefficient(sigma, lam)) < 1e-12

k_old3, k_old2 = (hybrid_coefficient(OLDER, lam) for lam in (3, 2))
k_new3, k_new2 = (hybrid_coefficient(NEWER, lam) for lam in (3, 2))
for value, claimed in ((k_old3, -4.37), (k_new3, -3.22), (k_new2, -3.26)):
    assert abs(value - claimed) < 0.005

# Strongest coupling: numerical search against the lower eigenvalue.
optima = {}
for name, sigma in (("older", OLDER), ("newer", NEWER)):
    ss, sp, pp = sigma
    search = minimize_scalar(
        lambda w: hybrid_coefficient(sigma, (1 - w)/w),
        bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-10})
    values, vectors = np.linalg.eigh([[ss, -sp], [-sp, -pp]])
    s_weight = vectors[0, 0]**2
    assert abs(search.fun - values[0]) < 1e-10
    assert abs(search.x - s_weight) < 1e-5
    optima[name] = (values[0], s_weight)
assert k_new2 < k_new3 and k_old3 < k_old2

# Rounding of the two-decimal inputs, by enumeration of all corners.
corners = [np.array(c)*0.005 for c in product((-1, 1), repeat=3)]
rounding = {}
for lam in (3, 2):
    shifts = [hybrid_coefficient(np.array(NEWER) + c, lam)
              - hybrid_coefficient(NEWER, lam) for c in corners]
    rounding[lam] = max(np.abs(shifts))
    bound = 0.005*(1 + 2*np.sqrt(lam) + lam)/(1 + lam)
    assert abs(rounding[lam] - bound) < 1e-12
difference_shift = {}
for name, sigma in (("older", OLDER), ("newer", NEWER)):
    nominal = hybrid_coefficient(sigma, 3) - hybrid_coefficient(sigma, 2)
    moved = np.array([hybrid_coefficient(np.array(sigma) + c, 3)
                      - hybrid_coefficient(np.array(sigma) + c, 2)
                      for c in corners])
    assert np.all(moved*nominal > 0)
    difference_shift[name] = (nominal, max(abs(moved - nominal)))

print("Input coefficients ss, sp, pp (dimensionless)")
print("  older set:", *(f"{x:.2f}" for x in OLDER))
print("  newer set:", *(f"{x:.2f}" for x in NEWER))
for name, (lam, directions) in hybrid_sets.items():
    angle = np.degrees(np.arccos(directions[0] @ directions[1]))
    print(f"{name} angle between hybrids: {angle:.2f} degrees")
print("Contributions from ss, sp, pp and total k (dimensionless)")
for label, sigma, lam in (("older sp3", OLDER, 3), ("older sp2", OLDER, 2),
                          ("newer sp3", NEWER, 3), ("newer sp2", NEWER, 2)):
    ss, sp, pp = sigma
    parts = np.array([ss, -2*np.sqrt(lam)*sp, -lam*pp])/(1 + lam)
    print(f"  {label}:", *(f"{x:.4f}" for x in parts),
          f"total {hybrid_coefficient(sigma, lam):.4f}")
for name, (best, weight) in optima.items():
    print(f"{name} set, strongest k: {best:.4f}, s weight {weight:.4f}")
for lam, name in ((3, "sp3"), (2, "sp2")):
    print(f"newer {name}, largest input-rounding shift of k: "
          f"{rounding[lam]:.4f}")
for name, (nominal, shift) in difference_shift.items():
    print(f"{name} set, k(sp3)-k(sp2): {nominal:.4f}, "
          f"largest rounding shift {shift:.4f}")

print(f"Model bond length: {d:.1f} bohr")
for label, k in (("older sp3", k_old3), ("newer sp3", k_new3),
                 ("newer sp2", k_new2)):
    coupling = k/d**2
    levels = np.linalg.eigvalsh([[0, coupling], [coupling, 0]])
    splitting = levels[1] - levels[0]
    assert abs(splitting - 2*abs(coupling)) < 1e-12
    print(f"  {label} V2: {coupling:.4f} hartree = "
          f"{coupling*HARTREE_EV:.3f} eV")
    print(f"  {label} level splitting: {splitting:.4f} hartree")

print("Integral test at the same distance (hartree)")
print("  ss, sp, pp sigma and pp pi:",
      *(f"{x:.4f}" for x in (*test_sigma, test_pi)))
for name, (direct, formula) in integral_results.items():
    print(f"  {name} tilted bond: direct {direct:.6f}, formula {formula:.6f}")
print("every check passed")
```

It prints:

```
Input coefficients ss, sp, pp (dimensionless)
  older set: -1.40 1.84 3.24
  newer set: -1.32 1.42 2.22
sp3 angle between hybrids: 109.47 degrees
sp2 angle between hybrids: 120.00 degrees
Contributions from ss, sp, pp and total k (dimensionless)
  older sp3: -0.3500 -1.5935 -2.4300 total -4.3735
  older sp2: -0.4667 -1.7348 -2.1600 total -4.3614
  newer sp3: -0.3300 -1.2298 -1.6650 total -3.2248
  newer sp2: -0.4400 -1.3388 -1.4800 total -3.2588
older set, strongest k: -4.3772, s weight 0.2764
newer set, strongest k: -3.2596, s weight 0.3490
newer sp3, largest input-rounding shift of k: 0.0093
newer sp2, largest input-rounding shift of k: 0.0097
older set, k(sp3)-k(sp2): -0.0121, largest rounding shift 0.0012
newer set, k(sp3)-k(sp2): 0.0340, largest rounding shift 0.0012
Model bond length: 4.0 bohr
  older sp3 V2: -0.2733 hartree = -7.438 eV
  older sp3 level splitting: 0.5467 hartree
  newer sp3 V2: -0.2015 hartree = -5.484 eV
  newer sp3 level splitting: 0.4031 hartree
  newer sp2 V2: -0.2037 hartree = -5.542 eV
  newer sp2 level splitting: 0.4073 hartree
Integral test at the same distance (hartree)
  ss, sp, pp sigma and pp pi: -0.6774 0.9030 1.0479 -0.2573
  sp3 tilted bond: direct -1.737232, formula -1.737232
  sp2 tilted bond: direct -1.775692, formula -1.775692
every check passed
```
